# Gate screening of in-plane impurity scattering in a two-dimensional electron gas

## Problem

A two-dimensional electron gas of sheet density $n$ lies in the plane $z=0$ of a semiconductor with dielectric constant $\kappa$. The electrons have effective mass $m$, one valley and two spin states. Their mobility is limited by singly charged impurities of sheet density $n_i$, placed at random in the same plane. A flat metal gate lies at $z=d$.

Compare the mobility $\mu_d$ with the gate to the mobility $\mu_\infty$ without it, at the same $n$ and $n_i$. Find the density $n_{10}$ below which they differ by more than ten percent of $\mu_\infty$, and say when such a density exists. Take zero temperature, an ideally thin electron layer, an ideal metal, linear screening and the Born approximation. Evaluate the result for $m=0.03\,m_e$, $\kappa=15$, $d=15$ nm and $n_i=5\times10^{9}$ cm$^{-2}$.

## First estimate by scaling

A charge in the plane has an image of opposite sign at distance $2d$. The image matters for potential variations of wave number $q\lesssim 1/(2d)$. Scattering on the Fermi circle transfers wave numbers of order $k_F=\sqrt{2\pi n}$. Setting $2k_Fd=1$ gives

$$n_{\rm est}=\frac{k_F^2}{2\pi}=\frac{1}{8\pi d^2}.$$

For $d=15$ nm this is $1.77\times10^{-4}$ nm$^{-2}=1.8\times10^{10}$ cm$^{-2}$. The estimate knows neither the figure of ten percent nor the screening by the electrons themselves.

## Exact solution of the model

**Interaction below a gate.** Let $v(q)$ be the Fourier-transformed interaction energy of two like elementary charges in the plane. For one in-plane wave number $q$, Poisson's equation reads

$$\phi''-q^2\phi=-\frac{e^2}{\epsilon_0\kappa}\,\delta(z),\qquad \phi(d)=0,$$

where $\phi(z)$ is the energy of a second charge at height $z$. The solution that decays for $z\to-\infty$ and is continuous at $z=0$ is $Ae^{qz}$ below the plane and $A\sinh[q(d-z)]/\sinh(qd)$ above it. The slope jumps by $-e^2/(\epsilon_0\kappa)$ at $z=0$, so

$$-Aq\coth(qd)-Aq=-\frac{e^2}{\epsilon_0\kappa}.$$

Since $1+\coth(qd)=e^{qd}/\sinh(qd)=2/(1-e^{-2qd})$,

$$v(q)=A=\frac{e^2}{2\epsilon_0\kappa q}F(q),\qquad F(q)=1-e^{-2qd}.$$

**Response of the electrons.** The static polarizability is

$$\Pi(q)=2\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}}.$$

In the second term substitute $\mathbf k\to-\mathbf k-\mathbf q$. It becomes equal to the first, each taken as a principal value. With $\mathbf q$ along $x$, the energy difference is $(\hbar^2q/m)(k_x+q/2)$. The integral over $k_y$ gives the chord length $2\sqrt{k_F^2-k_x^2}$, hence

$$\Pi=\frac{2m}{\pi^2\hbar^2q}\,I,\qquad I=\mathrm{P}\!\!\int_{-k_F}^{k_F}\!\frac{\sqrt{k_F^2-x^2}}{x+c}\,dx,\qquad c=\frac q2 .$$

Write the root as $(k_F^2-x^2)/\sqrt{k_F^2-x^2}$ and divide:

$$\frac{k_F^2-x^2}{x+c}=c-x+\frac{k_F^2-c^2}{x+c}.$$

The constant $c$ contributes $\pi c$, and the odd term $-x$ contributes nothing. In the last term put $x=k_F\cos\theta$ and $t=\tan(\theta/2)$, which gives

$$\mathrm P\!\!\int_0^\pi\!\frac{d\theta}{k_F\cos\theta+c}=\mathrm P\!\!\int_0^\infty\!\frac{2\,dt}{(k_F+c)-(k_F-c)t^2}.$$

For $c<k_F$, rescaling $t$ turns this into a multiple of $\mathrm P\int_0^\infty du/(1-u^2)$. This vanishes, because $u\to1/u$ maps the part above $u=1$ onto minus the part below. Thus $I=\pi q/2$ and

$$\Pi=\frac{m}{\pi\hbar^2}\qquad(q<2k_F).$$

Elastic scattering transfers at most $2k_F$, so this constant suffices for the Born calculation.

**Screened potential.** In the Born approximation the sign of the impurity charge drops out. Take a repulsive impurity with screened potential $W$. It induces the density $-\Pi W$, whose energy is $-v\Pi W$. Therefore $W=v-v\Pi W$, or $W=v/(1+v\Pi)$. The gate enters twice: it weakens the impurity potential, and it weakens the interaction by which electrons screen. With

$$q_{TF}=\frac{me^2}{2\pi\epsilon_0\kappa\hbar^2}=\frac{2}{a_B},\qquad a_B=\frac{4\pi\epsilon_0\kappa\hbar^2}{me^2},$$

one has $v\Pi=q_{TF}F/q$, and

$$W(q)=\frac{\pi\hbar^2}{m}\,s_d(q),\qquad s_d(q)=\frac{q_{TF}}{q/F(q)+q_{TF}}.$$

Without the gate $F=1$ and $s_\infty=q_{TF}/(q+q_{TF})$.

**Mobility.** A weak field along $x$ shifts the occupation at angle $\alpha$ on the Fermi circle by an amount proportional to $\cos\alpha$. Scattering through $\theta$ relaxes it by $\cos\alpha-\cos(\alpha+\theta)$. The part odd in $\theta$ averages to zero, which leaves $\cos\alpha\,(1-\cos\theta)$. With the golden rule and $d^2k'=(m/\hbar^2)\,dE'\,d\theta$,

$$\frac1\tau=\frac{n_im}{2\pi\hbar^3}\int_0^{2\pi}\!W^2(q)(1-\cos\theta)\,d\theta,\qquad q=2k_F\sin\frac\theta2 .$$

Put $\theta=2\varphi$. Then $1-\cos\theta=2\sin^2\varphi$, and symmetry turns the integral into $8\int_0^{\pi/2}W^2\sin^2\varphi\,d\varphi$. Inserting $W$,

$$\frac1\tau=\frac{4\pi\hbar n_i}{m}J_d,\qquad J_d=\int_0^{\pi/2}\!\sin^2\!\varphi\;s_d^2(2k_F\sin\varphi)\,d\varphi .$$

From $\mu=e\tau/m$,

$$\mu_d=\frac{e}{4\pi\hbar n_iJ_d},\qquad R\equiv\frac{\mu_d}{\mu_\infty}=\frac{J_\infty}{J_d}.$$

The impurity density cancels in $R$.

**Direction and low-density limit.** Subtracting the inverse screening functions gives

$$\frac1{s_d}-\frac1{s_\infty}=\frac{q}{q_{TF}}\left(\frac1F-1\right)=\frac{q}{q_{TF}(e^{2qd}-1)}>0 .$$

Hence $s_d<s_\infty$, and the gate raises the mobility. As $n\to0$, all $q\to0$, so $s_\infty\to1$ while $1/s_d\to1+1/(2q_{TF}d)$. Both are then constants in the integrals, and

$$R\to R_0=\left(1+\frac{1}{2q_{TF}d}\right)^2 .$$

The change does not grow without limit in this model, because the electrons go on screening.

**Existence and uniqueness.** Using $q$ as the variable, with $d\varphi=dq/\sqrt{4k_F^2-q^2}$,

$$\frac1R=\int_0^{2k_F}\!p(q)\left(\frac{s_d}{s_\infty}\right)^2dq,\qquad p(q)=\frac{q^2s_\infty^2}{4k_F^2J_\infty\sqrt{4k_F^2-q^2}},$$

where $p$ is normalized to one. The ratio $s_d/s_\infty$ rises with $q$, because its inverse is $1+s_\infty q/[q_{TF}(e^{2qd}-1)]$, a product of falling functions added to one. Now raise $k_F$. The quantity $k_F^2J_\infty=\frac14\int_0^{\pi/2}(qs_\infty)^2d\varphi$ grows, since $qs_\infty=q_{TF}q/(q+q_{TF})$ grows with $q$. So does the square root. The weight $p$ therefore falls everywhere in the old range, and the missing weight moves to larger $q$, where the ratio is larger. So $1/R$ rises and $R$ falls strictly with density.

At high density $q^2s_\infty^2$ tends to the constant $q_{TF}^2$, and the weight spreads over a range of order $k_F$, where $s_d/s_\infty\to1$. Thus $R$ falls from $R_0$ to 1. It passes 1.1 once if $R_0>1.1$, that is, if

$$d<d_c=\frac{1}{2q_{TF}(\sqrt{1.1}-1)} .$$

For a more distant gate the change stays below ten percent at every density.

**High-density tail.** Let $k_Fd\gg1$ and $q_{TF}d\gg1$. The exponential confines the difference to $q\sim1/d$, where $s_\infty\approx s_d\approx1$ and $q\approx2k_F\varphi$. Then $s_\infty^2-s_d^2\approx2q/[q_{TF}(e^{2qd}-1)]$. With $t=4k_Fd\varphi$,

$$R-1\approx\frac{4k_F}{q_{TF}J_\infty(4k_Fd)^4}\int_0^\infty\!\frac{t^3dt}{e^t-1}=\frac{\pi^4}{960\,J_\infty q_{TF}k_F^3d^4},$$

because the integral equals $\pi^4/15$. This limit is approached slowly: at $10^{11}$ cm$^{-2}$ the full $R-1$ is 0.60 of the formula at $q_{TF}d=9.8$ and 0.86 of it at $q_{TF}d=38$. Small angles carry the gate's effect, and the factor $1-\cos\theta$ suppresses them.

## Numbers

The given parameters yield $a_B=26.5$ nm and $q_{TF}=0.0756$ nm$^{-1}$. With $2q_{TF}d=2.27$, the zero-density ratio is $R_0=(1+0.441)^2=2.08$. The critical distance is $d_c=136$ nm, so a threshold exists. Numerical quadrature of $J_\infty$ and $J_d$, with a bracketing search for $R=1.1$, gives

$$n_{10}=5.0\times10^{10}\ \text{cm}^{-2}=5.0\times10^{14}\ \text{m}^{-2}.$$

There $k_F=0.0559$ nm$^{-1}$, $J_\infty=0.1628$ and $J_d=0.1480$, whose ratio is 1.10. In SI units $4\pi n_iJ_\infty=1.02\times10^{14}$ m$^{-2}$ and $e/\hbar=1.52\times10^{15}$ (V s)$^{-1}$. Thus $\mu_\infty=14.9$ m$^2$/Vs, or $1.49\times10^5$ cm$^2$/Vs. The gate raises it to $1.63\times10^5$ cm$^2$/Vs.

The ratio is 1.32 at $10^{10}$ cm$^{-2}$, 1.05 at $10^{11}$ cm$^{-2}$ and 1.018 at $3\times10^{11}$ cm$^{-2}$. The tail formula does not apply here, since $q_{TF}d$ is only 1.13.

If $F$ is put into the impurity potential alone, $s_d$ is replaced by $Fq_{TF}/(q+q_{TF})$. The threshold then comes out at $9.7\times10^{10}$ cm$^{-2}$, nearly twice too high, and $R$ diverges as $n\to0$.

## Comparison with the estimate

| $d$ (nm) | $n_{\rm est}$ (cm$^{-2}$) | $n_{10}$ (cm$^{-2}$) |
|---|---|---|
| 10 | $4.0\times10^{10}$ | $1.5\times10^{11}$ |
| 15 | $1.8\times10^{10}$ | $5.0\times10^{10}$ |
| 20 | $9.9\times10^{9}$ | $2.2\times10^{10}$ |
| 30 | $4.4\times10^{9}$ | $6.9\times10^{9}$ |
| 50 | $1.6\times10^{9}$ | $1.3\times10^{9}$ |

The estimate has the right order of magnitude in this range, but $n_{10}$ falls faster than $d^{-2}$. To see why, replace the integral by one representative wave number $q_*$ and set $u=2q_*d$. The condition $s_\infty/s_d=\sqrt{1.1}$ becomes

$$\frac{u}{e^u-1}=2(\sqrt{1.1}-1)\left(\frac u2+q_{TF}d\right).$$

As $q_{TF}d$ grows, the right side grows at fixed $u$. The left side falls with $u$, so the solution moves to smaller $u$ and reaches zero at $d=d_c$. Purely geometric scaling would keep $u$ fixed. Between $d=10$ and 50 nm, $u$ falls from 2.64 to 1.46, which gives most of the extra fall in $n_{10}$. The rest comes from a slow rise of $q_*/k_F$, from 1.37 to 1.64.

At $d=15$ nm the solution is $u=2.46$, while the full calculation has $2k_Fd=1.68$. The representative transfer is therefore $q_*=1.47\,k_F$. The estimate took $u=1$ and $q_*=k_F$. With one more digit kept, correcting the first raises the density by a factor $2.455^2=6.03$, and correcting the second lowers it by a factor $1.465^2=2.15$. Together they account for the factor of 2.8.

## How far the result can be trusted

The mass, dielectric constant and gate distance are rough values for a shallow InAs quantum well below an InAlAs barrier. The impurity density describes a very clean layer. At $3\times10^{11}$ cm$^{-2}$ the model gives a change of only about two percent. At $n_{10}$ the Fermi energy is 4.0 meV, and $k_F$ times the mean free path is 34 in the Born approximation, so a Boltzmann description is reasonable. With thirty times more impurities this product would be close to one, and the description would fail.

Within the Born approximation, changing one assumption at a time moves $n_{10}$ from 5.0 to the following values, in $10^{10}$ cm$^{-2}$:

- 4.8 at 4 K, with thermal screening and energy averaging;
- 5.8 for a 7 nm well with a cosine-squared density profile, $d$ being measured from its centre and the impurities lying in the central plane (7.2 if they are spread evenly through the well, 5.3 at its lower edge, 23 at its upper edge);
- 4.9 with Hubbard exchange, which subtracts $\tfrac12v\big(\sqrt{q^2+k_F^2}\big)$ from the interaction in the screening denominator;
- 4.3 for a metal with a Thomas–Fermi screening length of 0.05 nm, a rough value;
- 6.0 for $m=0.023\,m_e$, and 4.3 for $\kappa=12.5$.

Tunnelling to the gate is negligible for momentum relaxation. An attempt rate $\pi\hbar/(2mL^2)$, with $L=7$ nm, times the decay factor of an 11.5 nm barrier (height 0.3 eV above the electron's energy level, mass $0.075\,m_e$) gives an escape rate whose inverse is about $4\times10^5$ ps, against a transport time of 2.8 ps. Scattering that the gate leaves unchanged dilutes the effect: if in-plane impurities cause half of the ungated rate and such scattering the rest, the total mobility changes by 4.8 percent at $n_{10}$. Charges between the layer and the gate do not dilute it, because the gate weakens their potential even more: at $n_{10}$ the ratio $R$ is 1.19, 1.45 and 3.2 for charges 2, 5 and 10 nm above the layer. The in-plane result therefore does not carry over to a layer limited by charges in the barrier or at the surface.

The Born approximation and linear screening are the weakest assumptions. The potential in units of $\hbar^2/m$ is $\pi s_d$, which is of order one. To go further, keep the linearly screened potential but scatter from it without expansion. The potential is then needed at all $q$. For $q>2k_F$, that is $c>k_F$, the angular integral in the polarizability is $\pi/\sqrt{c^2-k_F^2}$ instead of zero, so $I=\pi\big(c-\sqrt{c^2-k_F^2}\big)$ and $\Pi=\frac{m}{\pi\hbar^2}\big[1-\sqrt{1-(2k_F/q)^2}\big]$. With phase shifts $\delta_\ell$, the amplitude is $\sqrt{2/(\pi k_F)}\sum_\ell e^{i\delta_\ell}\sin\delta_\ell\,e^{i\ell\theta}$. Integrating its squared modulus over $\theta$ with the weight $1-\cos\theta$ couples neighbouring $\ell$ and gives $\frac{4}{k_F}\sum_\ell\big[\sin^2\delta_\ell-\sin\delta_\ell\sin\delta_{\ell+1}\cos(\delta_\ell-\delta_{\ell+1})\big]$. Because $\sin^2a+\sin^2b-2\sin a\sin b\cos(a-b)=\sin^2(a-b)$, the transport cross-section is

$$\sigma_{tr}=\frac{2}{k_F}\sum_{\ell=-\infty}^{\infty}\sin^2(\delta_\ell-\delta_{\ell+1}).$$

Since $1/\tau=n_i(\hbar k_F/m)\sigma_{tr}$, the sum divided by $2\pi$ takes the place of $J_d$. Solving the partial-wave scattering equations numerically gives these values of $R$:

| $n/n_{10}$ | Born | repulsive | attractive |
|---|---|---|---|
| 0.25 | 1.28 | 1.37 | 1.001 |
| 0.5 | 1.18 | 1.25 | 1.007 |
| 1 | 1.10 | 1.15 | 1.009 |
| 2 | 1.05 | 1.09 | 1.006 |
| 4 | 1.03 | 1.05 | 1.004 |

For repulsive impurities the ten-percent point moves up, to between $n_{10}$ and $2n_{10}$. The monotonic fall of $R$ was proved only in the Born approximation; here the repulsive $R$ turns down again at lower density, to 1.29 at $0.1\,n_{10}$. The mobilities themselves also change: at $n_{10}$ the value $J_d=0.148$ is replaced by 0.048 for repulsive and 0.251 for attractive impurities. For attractive ones, such as ionized donors, the change is below one percent at all five densities. Nonlinear screening is still left out, and it matters for both signs. At $n_{10}$ the linear response removes more than twice the mean electron density at the site of a repulsive impurity, although no more than the whole density can be removed. At an attractive impurity, electrons moving in the linearly screened potential pile up more than four times as strongly as linear response predicts.

The value $5\times10^{10}$ cm$^{-2}$ is thus the answer to the Born problem as set. For repulsive centres it gives the right order of magnitude within linear screening. For attractive centres it fails even there. Since linear screening is itself doubtful at this density, the value should not be used as a design figure for either sign.
